# Threshold shift when half the channel width is programmed: verification in Python

```python
"""Constant-current threshold shift of a partly programmed charge-trap transistor.

Result under test: for independent parallel strips, ideal slope and a current
per fresh width deep in subthreshold,
    S = -v ln[(1-f) + f exp(-D/v)],   v = kT/q,
which saturates at v ln 2 for f = 1/2.
f: programmed fraction of width; D: local threshold shift; S: measured shift.
The device side solves the film charge equation and integrates the current.
A two-dimensional Poisson solution sizes the coupling between the strips.
SI units are used except in the Poisson grid, whose lengths are in nm.
"""
import numpy as np
from scipy.constants import k, e, epsilon_0
from scipy.optimize import brentq
from scipy.special import wrightomega
from scipy.sparse import diags, identity, kron
from scipy.sparse.linalg import spsolve

# Rough typical device values and chosen operating conditions
T = 300.0
v = k * T / e
W, L = 10e-6, 1e-6
mobility = 300e-4
n_i = 1e16
t_film, t_tunnel, t_nitride, t_block = 10e-9, 4e-9, 6e-9, 6e-9
eps_si, eps_ox, eps_n = 11.7, 3.9, 7.5
D = 0.5
V_drain = 1.0
EOT = t_tunnel + t_block + t_nitride * eps_ox / eps_n
C = epsilon_0 * eps_ox / EOT
V0 = v * np.log(C * v / (e * n_i * t_film))
I_unit = mobility * C * v**2 * W / L
nodes, weights = np.polynomial.legendre.leggauss(240)


def segment_current(Vg, shift, width, length, Va, Vb, vt=v, n=1.0):
    """Integrate sheet charge over quasi-Fermi potential from Va to Vb."""
    V = 0.5 * (Vb - Va) * nodes + 0.5 * (Vb + Va)
    z = (Vg - shift) / (n * vt) - V / vt
    z -= np.log(C * n * vt / (e * n_i * t_film))
    charge = C * n * vt * np.real(wrightomega(z))
    integral = 0.5 * (Vb - Va) * np.dot(weights, charge)
    return mobility * width / length * integral


def parallel_current(Vg, f, shift, Vd=V_drain, vt=v, n=1.0):
    fresh = segment_current(Vg, 0.0, (1 - f) * W, L, 0, Vd, vt, n)
    programmed = segment_current(Vg, shift, f * W, L, 0, Vd, vt, n)
    return fresh + programmed


def gate_voltage(current, f, shift, Vd=V_drain, vt=v, n=1.0):
    def mismatch(Vg):
        return np.log(parallel_current(Vg, f, shift, Vd, vt, n) / current)
    return brentq(mismatch, -1.0, 6.0, xtol=1e-13)


def device_shift(current, f, shift, Vd=V_drain, vt=v, n=1.0):
    return (gate_voltage(current, f, shift, Vd, vt, n)
            - gate_voltage(current, 0.0, 0.0, Vd, vt, n))


def strip_formula(f, shift):
    return -v * np.log((1 - f) + f * np.exp(-shift / v))


# Strip formula against the full charge equation, deep in subthreshold
I_deep = 1e-14
for f in (0.2, 0.5, 0.9, 0.99):
    for shift in (0.01, 0.05, 0.2, 0.5):
        found = device_shift(I_deep, f, shift)
        assert abs(found - strip_formula(f, shift)) < 1e-7
        assert found <= f * shift + 1e-9
limit = v * np.log(2)
assert abs(device_shift(I_deep, 0.5, D) - limit) < 1e-7

# Small local shift: averaging holds, with a known second-order correction
small = 0.002
small_found = device_shift(I_deep, 0.5, small)
assert abs(small_found - (small / 2 - small**2 / (8 * v))) < 1e-7

# Finite read current, programmed half off, drain saturated
def reduced_gate(i):
    u = np.sqrt(1 + 2 * i) - 1
    return u + np.log(u)


criteria = np.array([0.1, 1.0, 10.0, 100.0, 1000.0]) * 1e-9
criterion_shifts = []
for per_square in criteria:
    current = per_square * W / L
    i = current / I_unit
    found = device_shift(current, 0.5, D)
    closed = v * (reduced_gate(2 * i) - reduced_gate(i))
    assert abs(found - closed) < 2e-6
    if i < 0.03:
        assert abs(found - v * (np.log(2) + i / 2)) < v * i**2
    criterion_shifts.append(found)
assert np.all(np.diff(criterion_shifts) > 0)
I_read = criteria[0] * W / L
Vg_fresh = gate_voltage(I_read, 0.0, 0.0)
Vg_half = gate_voltage(I_read, 0.5, D)

# Strong inversion of both halves at small drain voltage: averaging returns
Vd_small, Vg_strong = 0.05, 3.0
I_strong = parallel_current(Vg_strong, 0.0, 0.0, Vd_small)
strong_shift = device_shift(I_strong, 0.5, D, Vd_small)
assert abs(strong_shift - D / 2) < 1e-3

# Half the length programmed: two regions in series, programmed at source
def series_current(Vg):
    def imbalance(Vm):
        first = segment_current(Vg, D, W, L / 2, 0, Vm)
        second = segment_current(Vg, 0, W, L / 2, Vm, V_drain)
        return first - second
    Vm = brentq(imbalance, 0.0, V_drain, xtol=1e-13)
    return segment_current(Vg, D, W, L / 2, 0, Vm)


Vg_series = brentq(lambda Vg: np.log(series_current(Vg) / I_read), 0.0, 1.5)
series_shift = Vg_series - Vg_fresh
assert abs(series_shift - (D - limit)) < 1e-4

# Slope factor and temperature; n_i cancels from the shift
n_slope, T_hot = 1.3, 358.0
v_hot = k * T_hot / e
slope_shift = device_shift(I_deep, 0.5, D, n=n_slope)
hot_shift = device_shift(I_deep, 0.5, D, vt=v_hot)
assert abs(slope_shift - n_slope * limit) < 1e-6
assert abs(hot_shift - v_hot * np.log(2)) < 1e-6

# Trapped electrons per area, spread evenly through the nitride thickness
gate_distance = t_block / eps_ox + t_nitride / (2 * eps_n)
N_trap = D * epsilon_0 / (e * gate_distance)


def film_solution(half_width, h):
    """Film potential change and conducting width; lengths in nm.

    Half of the width is programmed. The gate is fixed; no field crosses the other sides.
    Mobile charge is left out because the read current is subthreshold.
    """
    layers = [(t_film, eps_si), (t_tunnel, eps_ox),
              (t_nitride, eps_n), (t_block, eps_ox)]
    counts = [int(round(t * 1e9 / h)) for t, _ in layers]
    eps = np.repeat([value for _, value in layers], counts)
    nx, ny = len(eps), 2 * int(round(half_width / h))
    face = 2 * eps[:-1] * eps[1:] / (eps[:-1] + eps[1:])
    main = np.zeros(nx)
    main[:-1] += face
    main[1:] += face
    main[-1] += 2 * eps[-1]
    vertical = diags([-face, main, -face], [-1, 0, 1])
    side = np.full(ny, 2.0)
    side[[0, -1]] = 1.0
    off = -np.ones(ny - 1)
    lateral = diags([off, side, off], [-1, 0, 1])
    matrix = kron(vertical, identity(ny)) + kron(diags(eps), lateral)
    source = np.zeros((nx, ny))
    start = counts[0] + counts[1]
    density = -e * N_trap / t_nitride
    source[start:start + counts[2], :ny // 2] = (
        density * (h * 1e-9)**2 / epsilon_0)
    psi = spsolve(matrix.tocsc(), source.ravel()).reshape(nx, ny)
    film = psi[:counts[0]]
    width = h * np.exp(film / v).mean(axis=0).sum()
    return film, width


film, width_250 = film_solution(250, 1.0)
assert abs(film[:, 0].mean() + D) < 1e-4
assert abs(film[:, -1].mean()) < 1e-4
lost_width = 250 - width_250
_, width_400 = film_solution(400, 1.0)
assert abs((400 - width_400) - lost_width) < 0.1
wide_shift = v * np.log(W * 1e9 / (W * 1e9 / 2 - lost_width))
W_narrow = 200.0
_, narrow_coarse = film_solution(W_narrow / 2, 1.0)
_, narrow_width = film_solution(W_narrow / 2, 0.5)
narrow_shift = v * np.log(W_narrow / narrow_width)
assert abs(narrow_shift - v * np.log(W_narrow / narrow_coarse)) < 5e-4
assert narrow_shift > wide_shift > limit

# Local shift that brings the measured shift within 1 mV of its limit
remaining = 2 * np.exp(-(limit - 1e-3) / v) - 1
D_near = -v * np.log(remaining)
assert abs(device_shift(I_deep, 0.5, D_near) - (limit - 1e-3)) < 1e-7

# Fresh fraction for which the measured shift would equal D/2.
# The narrow fresh sliver carries all the current, so the deep-subthreshold
# formula is tested at a current small even per sliver width.
I_sliver = 1e-17
fresh_fraction = brentq(
    lambda g: strip_formula(1 - g, D) - D / 2, 1e-8, 0.5, xtol=1e-14)
assert abs(device_shift(I_sliver, 1 - fresh_fraction, D) - D / 2) < 1e-6

# The same question at the read current, where the sliver is in inversion
read_fraction = brentq(
    lambda g: device_shift(I_read, 1 - g, D) - D / 2, 1e-7, 0.5, xtol=1e-12)
i_read = I_read / I_unit
u_sliver = np.real(wrightomega(reduced_gate(i_read) + D / (2 * v)))
closed_fraction = i_read / (u_sliver**2 / 2 + u_sliver)
assert abs(read_fraction / closed_fraction - 1) < 1e-3
assert read_fraction > fresh_fraction

# Sizes of other neglected effects
psi_programmed = Vg_half - D
hole_voltage = e * n_i * t_film * np.exp(-psi_programmed / v) / C
block_field = e * N_trap / (epsilon_0 * eps_ox)
u_half = np.real(wrightomega((Vg_half - V0) / v))
electron_density = u_half * C * v / (e * t_film)
assert hole_voltage < 1e-3

print(f"Temperature: {T:.0f} K")
print(f"Thermal voltage: {v*1e3:.3f} mV")
print(f"Width: {W*1e6:.0f} um; length: {L*1e6:.0f} um")
print(f"Mobility: {mobility*1e4:.0f} cm2/Vs")
print(f"Intrinsic density: {n_i*1e-6:.1e} cm^-3")
print(f"Film thickness: {t_film*1e9:.0f} nm")
print(f"Tunnel oxide, nitride, blocking oxide: {t_tunnel*1e9:.0f}, "
      f"{t_nitride*1e9:.0f}, {t_block*1e9:.0f} nm")
print(f"Relative permittivity Si, oxide, nitride: {eps_si}, {eps_ox}, {eps_n}")
print(f"Equivalent oxide thickness: {EOT*1e9:.2f} nm")
print(f"Gate capacitance: {C*1e2:.4f} uF/cm2")
print(f"Reference voltage V0: {V0:.4f} V")
print(f"Unit current mu C v^2 W/L: {I_unit*1e9:.1f} nA")
print(f"Drain voltage: {V_drain:.1f} V")
print(f"Local shift D: {D*1e3:.0f} mV; width average D/2: {D*500:.0f} mV")
print(f"Trapped electrons: {N_trap*1e-4:.3e} cm^-2")
print(f"Read current: {I_read*1e9:.2f} nA")
print(f"Gate voltage, fresh: {Vg_fresh*1e3:.2f} mV")
print(f"Gate voltage, half programmed: {Vg_half*1e3:.2f} mV")
print(f"Saturation limit v ln 2: {limit*1e3:.3f} mV")
for local in (0.002, 0.01, 0.05, 0.1, 0.5):
    print(f"Strip formula, local shift {local*1e3:.0f} mV: "
          f"{strip_formula(0.5, local)*1e3:.3f} mV")
for per_square, found in zip(criteria, criterion_shifts):
    print(f"Device shift at {per_square*1e9:g} nA x W/L: {found*1e3:.3f} mV")
print(f"Local shift for 1 mV below limit: {D_near*1e3:.1f} mV")
print(f"Fresh fraction for D/2, deep subthreshold: {fresh_fraction:.3e}")
print(f"Fresh width for D/2, deep subthreshold: {fresh_fraction*W*1e9:.3f} nm")
print(f"Fresh fraction for D/2, read current: {read_fraction:.3e}")
print(f"Fresh width for D/2, read current: {read_fraction*W*1e9:.2f} nm")
print(f"Strong inversion: gate {Vg_strong:.1f} V, drain {Vd_small*1e3:.0f} mV")
print(f"Shift in strong inversion: {strong_shift*1e3:.2f} mV")
print(f"Shift, half the length programmed: {series_shift*1e3:.2f} mV")
print(f"Limit with slope factor {n_slope}: {slope_shift*1e3:.2f} mV")
print(f"Limit at {T_hot:.0f} K: {hot_shift*1e3:.2f} mV")
print(f"Conducting width lost at the edge: {lost_width:.1f} nm")
print(f"Shift with edge effect, 10 um width: {wide_shift*1e3:.2f} mV")
print(f"Conducting width, {W_narrow:.0f} nm device: {narrow_width:.1f} nm")
print(f"Shift with edge effect, {W_narrow:.0f} nm: {narrow_shift*1e3:.1f} mV")
print(f"Hole charge / C in programmed half: {hole_voltage*1e3:.3f} mV")
print(f"Blocking-oxide field from trapped charge: {block_field*1e-8:.2f} MV/cm")
print(f"Electron density in fresh half: {electron_density*1e-6:.2e} cm^-3")
print(f"Side of square per trapped electron: {1e9/np.sqrt(N_trap):.1f} nm")
print("OK")
```

Printed output:

```
Temperature: 300 K
Thermal voltage: 25.852 mV
Width: 10 um; length: 1 um
Mobility: 300 cm2/Vs
Intrinsic density: 1.0e+10 cm^-3
Film thickness: 10 nm
Tunnel oxide, nitride, blocking oxide: 4, 6, 6 nm
Relative permittivity Si, oxide, nitride: 11.7, 3.9, 7.5
Equivalent oxide thickness: 13.12 nm
Gate capacitance: 0.2632 uF/cm2
Reference voltage V0: 0.3945 V
Unit current mu C v^2 W/L: 527.7 nA
Drain voltage: 1.0 V
Local shift D: 500 mV; width average D/2: 250 mV
Trapped electrons: 1.425e+12 cm^-2
Read current: 1.00 nA
Gate voltage, fresh: 232.52 mV
Gate voltage, half programmed: 250.46 mV
Saturation limit v ln 2: 17.919 mV
Strip formula, local shift 2 mV: 0.981 mV
Strip formula, local shift 10 mV: 4.519 mV
Strip formula, local shift 50 mV: 14.429 mV
Strip formula, local shift 100 mV: 17.385 mV
Strip formula, local shift 500 mV: 17.919 mV
Device shift at 0.1 nA x W/L: 17.944 mV
Device shift at 1 nA x W/L: 18.161 mV
Device shift at 10 nA x W/L: 20.096 mV
Device shift at 100 nA x W/L: 31.665 mV
Device shift at 1000 nA x W/L: 75.495 mV
Local shift for 1 mV below limit: 83.6 mV
Fresh fraction for D/2, deep subthreshold: 6.312e-05
Fresh width for D/2, deep subthreshold: 0.631 nm
Fresh fraction for D/2, read current: 3.389e-04
Fresh width for D/2, read current: 3.39 nm
Strong inversion: gate 3.0 V, drain 50 mV
Shift in strong inversion: 249.87 mV
Shift, half the length programmed: 482.07 mV
Limit with slope factor 1.3: 23.30 mV
Limit at 358 K: 21.38 mV
Conducting width lost at the edge: 66.9 nm
Shift with edge effect, 10 um width: 18.27 mV
Conducting width, 200 nm device: 34.1 nm
Shift with edge effect, 200 nm: 45.7 mV
Hole charge / C in programmed half: 0.095 mV
Blocking-oxide field from trapped charge: 0.66 MV/cm
Electron density in fresh half: 1.61e+14 cm^-3
Side of square per trapped electron: 8.4 nm
OK
```
